\paragraph{Premises.}
A colloidal silica particle, the chemical tooth, touches hydrated silica over a circle of radius $a$ and slides without rolling at constant speed $v$. Surface sites enter unreacted and bond irreversibly to the particle, whose sites are in excess, with a first-order rate constant $k_{\rm loc}$. Bonds persist to the trailing edge, where a volume $G$ is extracted per unit reacted area. Measure $x$ along the motion and $y=au$ across it, from the centre. The chord at $u$ has length $2ac$, with $c=\sqrt{1-u^2}$, and its sites leave with reacted fraction $1-e^{-\Lambda}$. The volume removal rate is
\begin{equation}\label{eq:rate}
Q=2avG\int_0^1\bigl(1-e^{-\Lambda}\bigr)\,du,\qquad
\Lambda=\frac1v\int_{-ac}^{ac}k_{\rm loc}\,dx .
\end{equation}

\paragraph{Where a uniform rate enters.}
The assumption examined is $k_{\rm loc}=k$ throughout the contact. It gives $\Lambda=zc$ with $z=2ka/v$. Integration by parts then yields
\begin{equation}
Q_0=2avG\,z\int_0^1\sqrt{1-c^2}\,e^{-zc}\,dc=\pi avG\,M(z),
\end{equation}
where $M=I_1-L_1$, by the Poisson integrals for the modified Bessel and Struve functions. The limits are $2avG$ at low speed and $\pi a^2kG$ at high speed.

\paragraph{Dropping it.}
Let bonding be stress assisted, with constant activation volume $\Omega$ at uniform temperature $T$, under a Hertz pressure $p$ of mean $\bar p$:
\begin{equation}
k_{\rm loc}=k\,e^{\beta(p/\bar p-1)},\qquad
\frac{p}{\bar p}=\frac32\sqrt{1-\frac{x^2+y^2}{a^2}},\qquad
\beta=\frac{\bar p\,\Omega}{k_BT}>0 .
\end{equation}
By this convention $k$ is the rate constant at the mean pressure. Along a chord the pressure profile is a half ellipse with average $\bar p\,c/c_0$, where $c_0=8/(3\pi)$. Hence
\begin{equation}
\Lambda=zc\,[1+\beta(c/c_0-1)]+O(\beta^2).
\end{equation}
Inserting this in \eqref{eq:rate} gives $Q/Q_0=1+\beta C(z)+O(\beta^2)$ at fixed $z$, with
\begin{equation}\label{eq:corr}
C=\frac{2z}{\pi M}\int_0^1 c\Bigl(\frac{c}{c_0}-1\Bigr)e^{-zc}\,du
=-\frac{z}{M}\Bigl(M'+\frac{3\pi}{8}M''\Bigr).
\end{equation}
The last form follows by differentiating $M=(2/\pi)\int_0^1(1-e^{-zc})\,du$.

\paragraph{The sign.}
Since $\int_0^1c\,du=\pi/4$ and $\int_0^1c^2\,du=2/3$, the integral in \eqref{eq:corr} vanishes at $z=0$. We may therefore replace $e^{-zc}$ in it by $e^{-zc}-e^{-zc_0}$, whose sign is opposite to that of $c-c_0$. Thus $C<0$ for $z>0$: pressure speeds up the long central chords, which have fewer sites left to react, and slows the short outer ones.

\paragraph{The two limits.}
As $v\to0$ every chord reacts completely, so $2avG$ survives. As $v\to\infty$, $1-e^{-\Lambda}\to\Lambda$ and $Q$ becomes $G$ times the area integral of $k_{\rm loc}$. With $w=2p/(3\bar p)$ the area element is $2\pi a^2w\,dw$, so
\begin{equation}\label{eq:sat}
\frac{Q_\infty}{\pi a^2kG}
=\frac{8e^{-\beta}}{9\beta^2}\Bigl[1+\Bigl(\frac{3\beta}{2}-1\Bigr)e^{3\beta/2}\Bigr]
=1+\frac{\beta^2}{16}+O(\beta^3).
\end{equation}
At saturation the leading correction is of second order and positive.

\paragraph{Size for silica on hydrated silica.}
Take a model contact with assumed parameters $a=3$~nm, $\bar p=1$~GPa, $\Omega=0.002$~nm$^3$ and $k=0.5$~ns$^{-1}$, at $T=300$~K and $v=1$~m/s. Then $\beta=0.483$, $z=3$ and $C=-0.0380$; $G$ cancels from the ratios. The first correction is $-1.8\,\%$, and numerical integration of \eqref{eq:rate} with the unexpanded rate gives $-1.7\,\%$. At saturation \eqref{eq:sat} gives $+1.4\,\%$. In this model the local rate constant rises by a factor $e^{3\beta/2}=2.06$ from rim to centre, yet the uniform law, with $k$ taken at the mean pressure, holds to within $2\,\%$ both at the chosen speed and at saturation.